# Piezoelectricity from Biased Electrostriction, Near and Far from the Curie Point

## The problem

A ferroelectric crystal has a nonpolar parent phase with a centre of inversion. Below its transition it is a single domain with tetragonal symmetry and a spontaneous polarisation $P$ along the tetragonal axis. The field $E$, the tensile stress $\sigma$ and the strain $x$ are all taken along that axis. At zero stress the strain, measured from the nonpolar phase, is electrostrictive: $x=QP^2$, with $Q$ independent of temperature.

(a) Find the piezoelectric coefficient $d_{33}=(\partial x/\partial E)_\sigma$ at small field and zero stress, in terms of $Q$, $P$ and a permittivity. Say which permittivity is meant.

(b) Evaluate it at room temperature from these rough inputs, good to one or two figures:

- PbTiO$_3$: $Q=23$ Å$^4/e^2$, $P=0.047$ $e$/Å$^2$, $\varepsilon_r=80$.
- BaTiO$_3$: $Q=28$ Å$^4/e^2$, $P=0.016$ $e$/Å$^2$, $\varepsilon_r=170$.

(c) A model crystal with a second-order transition at $T_0=400$ K has the zero-field, zero-stress energy density $\tfrac12\alpha(T-T_0)P^2+\tfrac14 bP^4$. Its parameters are $\alpha=10^{-3}$ eV Å/($e^2$ K), $b=400$ eV Å$^5/e^4$ and $Q=30$ Å$^4/e^2$. At 300 K it has $\varepsilon_r=906$. What happens to $d_{33}$ as the crystal is warmed to $T_0$? Does the answer carry over to bulk, stress-free PbTiO$_3$ and BaTiO$_3$, whose transitions are first order?

The algebra uses atomic units, in which $e=1$ and $\varepsilon_0=1/(4\pi)$. Numbers are in eV, Å, $e$ and V, where $\varepsilon_0=5.5263\times10^{-3}$ $e$/(V Å).

## A tempting solution

A small field adds $\varepsilon E$ to the polarisation, so the strain becomes $Q(P+\varepsilon E)^2$. Its part linear in the field is $2Q\varepsilon PE$, and therefore

$$d_{33}=2Q\varepsilon P .$$

For part (c), minimising the given energy yields $P=\sqrt{\alpha(T_0-T)/b}$, which falls to zero at $T_0$. Since $d_{33}$ is proportional to $P$, it falls to zero as well. At 300 K the formula gives about 4.7 Å/V. At 399 K the polarisation is ten times smaller, so $d_{33}$ should be about 0.47 Å/V. The piezoelectric effect fades away together with the polarisation that causes it.

## Where it goes wrong

The formula is nearly right; the conclusion is not. The argument let $P$ follow the temperature but kept $\varepsilon$ at its 300 K value. Both come from the same energy. The polarisation is the position of the energy minimum, and the permittivity is fixed by the curvature there. As the minimum moves towards $P=0$ it also becomes flatter, so a given field shifts the polarisation further. Whether $d_{33}$ falls or rises depends on which factor changes faster.

There are two smaller faults. The field adds $(\varepsilon-\varepsilon_0)E$ to the polarisation, not $\varepsilon E$. Nor was it said whether $\varepsilon$ belongs to a free or a clamped crystal, and this can change the answer by a large factor.

## The coefficient derived

Take the energy density at given field and stress to be

$$G=\tfrac12aP^2+\tfrac14bP^4+\tfrac16cP^6-Q\sigma P^2-\tfrac12s\sigma^2-EP,\qquad a=\alpha(T-T_0),$$

where $s$ is the compliance at fixed polarisation. Apart from the coupling $-EP$ to the field, odd powers of $P$ are absent because inversion of the parent phase turns $P$ into $-P$ without changing the energy. The sixth-order term is needed later for the first-order case.

The equilibrium polarisation makes $\partial G/\partial P=0$, which gives the equation of state

$$E=aP+bP^3+cP^5-2Q\sigma P .$$

The strain is minus the derivative of the equilibrium energy with respect to stress. The polarisation shifts with the stress too, but this contributes $(\partial G/\partial P)(dP/d\sigma)=0$. Only the explicit dependence on $\sigma$ remains:

$$x=-\frac{\partial G}{\partial\sigma}=QP^2+s\sigma .$$

At zero stress this is the given law $x=QP^2$. Now define the susceptibility at constant stress, $\chi=(\partial P/\partial E)_\sigma$. A small field changes $P$ by $\delta P=\chi E$, and

$$Q(P+\delta P)^2-QP^2=2QP\,\delta P+Q\,\delta P^2 .$$

The first term on the right is linear in the field and the second is quadratic. The spontaneous polarisation thus acts as a bias that turns a quadratic effect into a linear one. Dividing by $E$ and letting $E\to0$,

$$d_{33}=2QP\chi .$$

The displacement is $D=\varepsilon_0E+P$, so the permittivity $\varepsilon=(\partial D/\partial E)_\sigma$ equals $\varepsilon_0+\chi$. Hence

$$d_{33}=2QP(\varepsilon-\varepsilon_0)=\frac{2QP(\varepsilon_r-1)}{4\pi},$$

where the last form holds in atomic units. Writing $\varepsilon$ in place of $\varepsilon-\varepsilon_0$ gives $2Q\varepsilon P$, which is too large by the fraction $\varepsilon_0/(\varepsilon-\varepsilon_0)=1/(\varepsilon_r-1)$ of the correct value. For $\varepsilon_r$ near 100 that is about one per cent. This refinement takes $x=QP^2$ to hold with one $Q$ for the whole polarisation. In a real crystal part of the permittivity is a background, largely electronic, that need not couple to strain in the same way. If a background $\varepsilon_r$ of 6.5 did not couple at all, the formula would be too high by about 7 per cent for $\varepsilon_r=80$ and 3 per cent for $\varepsilon_r=170$.

The derivation of $d_{33}$ used the strain law and the definition of $\chi$, but not the particular powers of $P$ in the energy. A numerical test agrees: two different energies, one quartic and one with a sixth-order term in place of the quartic one, give the same $d_{33}$ when they share $P$, $\chi$ and $Q$.

### The direct effect

The same coefficient gives the polarisation produced by a stress. Differentiate the equation of state with respect to $\sigma$ at $E=0$, and set $\sigma=0$ afterwards:

$$0=(a+3bP^2+5cP^4)\frac{\partial P}{\partial\sigma}-2QP .$$

Differentiating it with respect to $P$ at constant stress, again at $\sigma=0$, gives

$$\frac1\chi=\frac{\partial E}{\partial P}=a+3bP^2+5cP^4 .$$

The bracket is therefore $1/\chi$, and $(\partial P/\partial\sigma)_E=2QP\chi=d_{33}$.

### Free or clamped permittivity

Suppose that the axial strain is held fixed while the permittivity is measured. The stress is then no longer constant but follows $\sigma=(x-QP^2)/s$, and the equation of state becomes

$$E=aP+bP^3+cP^5-\frac{2Q}{s}\left(xP-QP^3\right).$$

Differentiate at fixed $x$. The last term contributes $-2Q(x-3QP^2)/s$. If $x$ is held at its spontaneous value $QP^2$, this equals $+4Q^2P^2/s$, so

$$\frac1{\chi_x}=\frac1\chi+\frac{4Q^2P^2}{s}.$$

The clamped crystal is stiffer against changes of polarisation. For the model crystal at 300 K, with $s=1.5$ Å$^3$/eV, the free value is $\chi=5.00$ $e$/(V Å) and the clamped one is 1.25 $e$/(V Å). Using the clamped value in the formula would give 1.19 Å/V instead of 4.74 Å/V. The permittivity in $d_{33}$ must be the one at constant stress.

## The two materials

The given $\varepsilon_r$ are taken as constant-stress values. For PbTiO$_3$,

$$\chi=5.5263\times10^{-3}\times79=0.437\ e/(\text{V Å}),$$

$$d_{33}=2\times23\times0.047\times0.437=0.94\ \text{Å/V}.$$

For BaTiO$_3$,

$$\chi=5.5263\times10^{-3}\times169=0.934\ e/(\text{V Å}),$$

$$d_{33}=2\times28\times0.016\times0.934=0.84\ \text{Å/V}.$$

These are 94 and 84 pm/V. With such rough inputs they should be read as "roughly 90 pm/V" for both, and the difference between them has no significance.

The near equality depends on the permittivities chosen, and reported values scatter. With $\varepsilon_r=126$ for PbTiO$_3$ and 130 for BaTiO$_3$ the formula would give 149 and 64 pm/V. The comparison with the given inputs is instructive all the same. The polarisation of PbTiO$_3$ is about 2.9 times that of BaTiO$_3$, but its susceptibility is only about 0.47 times as large and its $Q$ about 0.82 times. The product of the three ratios is 1.1. A large spontaneous polarisation does not by itself make a strong piezoelectric.

The spontaneous strains $QP^2$ are 0.051 for PbTiO$_3$ and 0.0072 for BaTiO$_3$. A field of $10^{-4}$ V/Å adds only about $9\times10^{-5}$ and $8\times10^{-5}$. The neglected term $Q\,\delta P^2$ is smaller than the linear one by the factor $\delta P/(2P)$. For BaTiO$_3$ this is $9.3\times10^{-5}/0.032$, or 0.3 per cent. The shift $\delta P$ is itself not exactly linear in the field. To estimate this, take a quartic energy with the given $P$ and $\chi$. Then $a=-bP^2$ and $1/\chi=a+3bP^2=2bP^2$. Expanding the equation of state about $P$ gives $E=\delta P/\chi+3bP\,\delta P^2+\dots$, so $\delta P$ falls short of $\chi E$ by about the fraction $3bP\chi\,\delta P=3\,\delta P/(2P)$, or 0.9 per cent. This figure depends on the shape of the energy: with $b<0$ and $cP^2/|b|$ between 2 and 0.8, at the same $P$ and $\chi$, the shortfall is about 2 per cent. In these cases both corrections are small, so the linear formula is adequate at this field as long as the crystal stays a single domain. The field is 10 kV/cm. Applied against $P$, it can exceed the field at which real crystals switch by domain-wall motion, so the estimate is meant for a field along $P$.

## Warming to a second-order Curie point

Set $c=0$, $b>0$ and $\tau=T_0-T>0$, so that $a=-\alpha\tau$. At zero field and stress the equation of state reads

$$0=P(-\alpha\tau+bP^2).$$

The root $P=0$ is a maximum of the energy, because the curvature there is $-\alpha\tau<0$. The other roots have

$$P^2=\frac{\alpha\tau}{b},\qquad \frac1\chi=-\alpha\tau+3bP^2=2\alpha\tau .$$

The curvature is now positive, so these are minima. Taking the positive root,

$$d_{33}=2Q\sqrt{\frac{\alpha\tau}{b}}\;\frac1{2\alpha\tau}=\frac{Q}{\sqrt{\alpha b\tau}} .$$

The polarisation vanishes as $\tau^{1/2}$, but the susceptibility grows as $\tau^{-1}$ and wins. Within this mean-field model $d_{33}$ diverges as $\tau^{-1/2}$. For the given parameters:

| $\tau$ (K) | $P$ ($e$/Å$^2$) | $d_{33}$ (Å/V) |
|---|---|---|
| 100 | 0.0158 | 4.74 |
| 10 | 0.0050 | 15.0 |
| 1 | 0.0016 | 47.4 |
| 0.1 | 0.0005 | 150 |

Between 100 K and 1 K below $T_0$ the polarisation drops by a factor of 10 while $\chi$ rises by a factor of 100. The coefficient rises tenfold, to 47.4 Å/V. The tempting solution gave 0.47 Å/V, too small by the factor of 100 that it left out of $\chi$.

### What diverges, and what does not

The divergence belongs to the slope of strain against field at zero field, not to the strain. At $T=T_0$ the equation of state is $E=bP^3$, so for positive $E$

$$x=Q\left(\frac Eb\right)^{2/3},\qquad \frac xE=Qb^{-2/3}E^{-1/3}.$$

The strain is finite and vanishes with the field, while its ratio to the field grows without bound as $E\to0$. At $10^{-4}$ V/Å the strain is $1.2\times10^{-3}$ and the ratio 11.9 Å/V; at $10^{-6}$ V/Å the ratio is 55.3 Å/V.

Below $T_0$ the linear coefficient is useful only while $\chi E\ll P$, that is, for $E\ll P/\chi=2\alpha\tau P$. At $\tau=1$ K this limit is $2\times10^{-3}\times0.00158\approx3\times10^{-6}$ V/Å. The field of $10^{-4}$ V/Å used for the two materials is some thirty times larger, so the value 47.4 Å/V could not be applied at that field. The range of linear response shrinks as the coefficient grows.

Above $T_0$ the spontaneous polarisation is zero. A small field gives $P=\chi E$ with $\chi=1/a$, and the strain is $Q\chi^2E^2$. Without a bias there is no linear term, and $d_{33}=0$.

## A first-order transition

Now let $b=-|b|$ and $c>0$. The polar and nonpolar phases coexist when the polar minimum has the same energy as $P=0$, namely zero. At zero field and stress this requires, after division by $P^2$ and by $P$ respectively,

$$\frac a2-\frac{|b|P^2}4+\frac{cP^4}6=0,\qquad a-|b|P^2+cP^4=0 .$$

Subtract twice the first equation from the second:

$$-\frac{|b|P^2}2+\frac{2cP^4}3=0\quad\Rightarrow\quad P_c^2=\frac{3|b|}{4c}.$$

The second equation then gives the value of $a$ at the transition:

$$a_c=|b|P_c^2-cP_c^4=\frac{3b^2}{4c}-\frac{9b^2}{16c}=\frac{3b^2}{16c}.$$

This is positive, so the transition temperature $T_c=T_0+a_c/\alpha$ lies above $T_0$. For the susceptibility of the polar phase, substitute $a=|b|P^2-cP^4$ into $1/\chi=a-3|b|P^2+5cP^4$:

$$\frac1{\chi_c}=-2|b|P_c^2+4cP_c^4=-\frac{3b^2}{2c}+\frac{9b^2}{4c}=\frac{3b^2}{4c}.$$

Therefore, on the polar side of the transition,

$$d_{33}(T_c)=2Q\,\frac{\sqrt3}2\sqrt{\frac{|b|}c}\;\frac{4c}{3b^2}=\frac4{\sqrt3}\,\frac{Q\,c^{1/2}}{|b|^{3/2}} .$$

This is finite. The crystal leaves the polar phase while $P$ is still nonzero and the energy minimum still has a finite curvature. It is assumed here that the crystal transforms at $T_c$; if the polar phase is superheated, $d_{33}$ rises beyond this value.

Take $b=-400$ eV Å$^5/e^4$ and $c=2\times10^6$ eV Å$^9/e^6$, with the same $\alpha$, $T_0$ and $Q$. The transition lies at 415 K. On warming, $d_{33}$ rises from 1.80 Å/V at 100 K below $T_c$ to 11.0 Å/V at 1 K below and 12.1 Å/V at 0.1 K below. It reaches 12.25 Å/V at $T_c$. The curve does not flatten on the way: its slope grows from about 0.01 Å/V per K at 100 K below $T_c$ to about 1.4 Å/V per K just below it. The value is finite because the transition cuts off a curve that is still steepening. Reducing $|b|$ to 100 eV Å$^5/e^4$ raises the limit to 98 Å/V, eight times more, as the factor $|b|^{-3/2}$ requires. At fixed $c$ and $Q$ the limit grows without bound as $b\to0$, where the transition ceases to be first order.

## Answers

(a) $d_{33}=2QP(\varepsilon-\varepsilon_0)$, with the permittivity at constant stress. For $\varepsilon_r\gg1$ this is $2Q\varepsilon P$.

(b) About 0.9 Å/V for PbTiO$_3$ and 0.8 Å/V for BaTiO$_3$.

(c) In the model crystal $d_{33}$ diverges as $(T_0-T)^{-1/2}$. This does not carry over to bulk, stress-free PbTiO$_3$ and BaTiO$_3$. Because their transitions are first order, the model predicts a rise towards a finite value, whose size cannot be found from the room-temperature inputs alone.

These answers rest on a uniform polarisation in a single domain. Moving domain walls can add strain that is not counted here, and critical fluctuations, which the mean-field energy omits, may alter the exponent close to $T_0$. The main computed values are listed in the numerical output below.

## Computed values

```
eps0 = 5.5263e-03 e/(V A)
applied field = 1e-04 V/A
PbTiO3 rough inputs: Q = 23 A^4/e^2, P = 0.047 e/A^2, eps_r = 80
PbTiO3 chi = 0.437 e/(V A)
PbTiO3 d33 = 0.944 A/V = 94 pm/V
PbTiO3 d33 with eps for chi = 0.956 A/V (excess 1.27 %)
PbTiO3 spontaneous strain = 0.0508
PbTiO3 strain d33*E = 9.44e-05
BaTiO3 rough inputs: Q = 28 A^4/e^2, P = 0.016 e/A^2, eps_r = 170
BaTiO3 chi = 0.934 e/(V A)
BaTiO3 d33 = 0.837 A/V = 84 pm/V
BaTiO3 d33 with eps for chi = 0.842 A/V (excess 0.59 %)
BaTiO3 spontaneous strain = 0.0072
BaTiO3 strain d33*E = 8.37e-05
model: alpha = 1e-03 eV A/(e^2 K), T0 = 400 K
model: b = 400 eV A^5/e^4, Q = 30 A^4/e^2
second order: T0-T (K), P (e/A^2), eps_r, d33 (A/V)
   100.0  0.01581  905.8  4.74
    10.0  0.00500  9049  15.00
     1.0  0.00158  9.048e+04  47.43
     0.1  0.00050  9.048e+05  150.00
fitted exponent of d33 in T0-T = -0.5000
compliance s = 1.5 A^3/eV; at T0-T = 100 K:
  free chi = 5.000, clamped chi = 1.250 e/(V A)
  2 Q P chi_clamped = 1.19 A/V, true d33 = 4.74 A/V
at T0: field (V/A), strain, strain/field (A/V)
  1e-04  1.191e-03  11.9
  1e-05  2.565e-04  25.6
  1e-06  5.526e-05  55.3
first-order model: c = 2e+06 eV A^9/e^6, same alpha, T0, Q
b = -400 eV A^5/e^4: Tc = 415.00 K, P = 0.01225 e/A^2
  at Tc: eps_r = 3017, d33 = 12.25 A/V
b = -100 eV A^5/e^4: Tc = 400.94 K, P = 0.00612 e/A^2
  at Tc: eps_r = 4.825e+04, d33 = 97.98 A/V
first order, b = -400: Tc-T (K), P (e/A^2), eps_r, d33 (A/V)
   100.0  0.01814  300.9  1.80
    10.0  0.01366  1401  6.34
     1.0  0.01244  2669  11.01
     0.1  0.01227  2977  12.11
```
